# Counting the occupied modes of a narrow hard-wall channel: a program that tests the result

```python
# Result under test: a flat hard-wall channel (one isotropic valley, spin 2)
# of width W = 100 nm that contains n = 5e12 cm^-2 on average has 18 occupied
# modes at T = 0. The count is 17 only if n is the density of a wide sheet
# with the same Fermi energy.
# Symbols: k_F Fermi wave number, x = k_F W/pi, m transverse mode number,
# S(x) = sum_{m<x} sqrt(x^2-m^2), average density n = 2 S(x)/W^2.
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

width = 100.0
density_cm2 = 5e12
density = density_cm2 * 1e-14             # nm^-2
line_density = density * width            # nm^-1
mass_ratio = 0.2                          # rough GaN value
permittivity = 9.0                        # rough GaN value
mobility_cm2 = 1e4                        # rough cryogenic value
channel_length = 50.0
temperature = 4.0
mass = mass_ratio * const.m_e
kinetic = const.hbar**2 / (2 * mass) / const.e * 1e18   # eV nm^2
k_boltzmann = const.k / const.e


def fd_levels(potential, step, number):
    """Lowest levels of the finite-difference transverse Hamiltonian."""
    diagonal = 2 * kinetic / step**2 + potential
    off = np.full(len(potential) - 1, -kinetic / step**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, number - 1))


def mode_sum(x):
    m = np.arange(1, int(np.ceil(x)) + 1)
    return np.sqrt(np.maximum(x**2 - m**2, 0)).sum()


def solve_x(areal_density):
    target = areal_density * width**2 / 2
    return brentq(lambda x: mode_sum(x) - target, 1.0, 60.0)


def occupied_count(levels):
    """Number of modes filled at T = 0 for the given electrons per length."""
    def excess(mu):
        k = np.sqrt(np.maximum(mu - levels, 0) / kinetic)
        return 2 / np.pi * k.sum() - line_density
    mu = brentq(excess, levels[0], levels[-1])
    return int(np.sum(levels < mu))


# Transverse levels from the differential operator
points = 3999
step = width / (points + 1)
levels = fd_levels(np.zeros(points), step, 60)
mode_numbers = np.arange(1, 61)
exact_levels = kinetic * (mode_numbers * np.pi / width)**2
assert np.allclose(levels[:25], exact_levels[:25], rtol=1e-4)

# Formula route: average density fixes x
x_channel = solve_x(density)
k_fermi = np.pi * x_channel / width
fermi_energy = kinetic * k_fermi**2
modes = int(np.sum(mode_numbers < x_channel))
n_open_18 = 2 * mode_sum(18) / width**2 * 1e14
n_open_19 = 2 * mode_sum(19) / width**2 * 1e14
assert n_open_18 < density_cm2 < n_open_19

# Direct route: fill the states of a long periodic wire one by one
wire_length = 20000.0
kx = 2 * np.pi * np.arange(-2200, 2201) / wire_length
state_energies = np.sort((levels[:28, None] + kinetic * kx**2).ravel())
pairs = int(round(line_density * wire_length / 2))
highest_filled = state_energies[pairs - 1]
direct_modes = int(np.sum(levels <= highest_filled))
assert direct_modes == modes == 18
assert abs(highest_filled / fermi_energy - 1) < 1e-3

# Wide sheet: fill a large periodic square, then count channel modes
side = 2000.0
j = np.arange(-220, 221)
k_squared = (2 * np.pi / side)**2 * (j[:, None]**2 + j[None, :]**2)
sheet_pairs = int(round(density * side**2 / 2))
k_sheet_filled = np.sqrt(np.sort(k_squared.ravel())[sheet_pairs - 1])
k_sheet = np.sqrt(2 * np.pi * density)
assert abs(k_sheet_filled / k_sheet - 1) < 2e-3
sheet_modes = int(np.sum(levels < kinetic * k_sheet_filled**2))
x_sheet = k_sheet * width / np.pi
assert sheet_modes == int(x_sheet) == 17
contained_at_sheet_level = 2 * mode_sum(x_sheet) / width**2 * 1e14
assert contained_at_sheet_level < density_cm2

# Smooth wall correction; the neglected oscillation in x is below 0.1
for trial in (1e12, 2e12, 5e12, 7e12, 1e13):
    trial_nm = trial * 1e-14
    k_smooth = 1 / width + np.sqrt(1 / width**2 + 2 * np.pi * trial_nm)
    assert abs(k_smooth * width / np.pi - solve_x(trial_nm)) < 0.1
k_smooth = 1 / width + np.sqrt(1 / width**2 + 2 * np.pi * density)
x_smooth = k_smooth * width / np.pi

# Density profile: full interior, depleted walls
y = (np.arange(20000) + 0.5) * width / 20000
profile = np.zeros_like(y)
for m in range(1, modes + 1):
    k_m = np.sqrt(k_fermi**2 - (m * np.pi / width)**2)
    profile += 2 * k_m / np.pi * 2 / width * np.sin(m * np.pi * y / width)**2
assert abs(profile.mean() / density - 1) < 1e-6
central = profile[(y > width / 4) & (y < 3 * width / 4)].mean()
bulk_at_fermi = k_fermi**2 / (2 * np.pi)
assert abs(central / bulk_at_fermi - 1) < 0.01
missing_layer = (width - line_density / central) / 2
assert abs(missing_layer * k_fermi - 1) < 0.15   # mode-number oscillation

# Current summed over wave number for a small bias
bias = 1e-4                                # V
current = 0.0
for level in exact_levels[:modes]:
    k_low = np.sqrt((fermi_energy - bias / 2 - level) / kinetic) * 1e9
    k_high = np.sqrt((fermi_energy + bias / 2 - level) / kinetic) * 1e9
    dk = (k_high - k_low) / 1000
    k_mid = k_low + (np.arange(1000) + 0.5) * dk
    current += 2 * const.e / (2 * np.pi) * np.sum(const.hbar * k_mid / mass) * dk
quantum = 2 * const.e**2 / const.h
conductance = modes * quantum
assert abs(current / bias / conductance - 1) < 1e-6

# Thermal smearing at fixed average density
dk = 2e-4
k_grid = (np.arange(10000) + 0.5) * dk
grid_energy = exact_levels[:, None] + kinetic * k_grid**2


def thermal_modes(temp):
    kt = k_boltzmann * temp

    def excess(mu):
        return 2 / np.pi * expit((mu - grid_energy) / kt).sum() * dk - line_density
    mu = brentq(excess, -0.2, 0.2, xtol=1e-9)
    return mu, expit((mu - exact_levels) / kt).sum()


mu_cold, modes_cold = thermal_modes(temperature)
mu_warm, modes_warm = thermal_modes(300.0)
kt_warm = k_boltzmann * 300
de = 5e-6
energy = (np.arange(240000) + 0.5) * de
f = expit((mu_warm - energy) / kt_warm)
open_modes = np.searchsorted(exact_levels, energy)
landauer = np.sum(open_modes * f * (1 - f) / kt_warm) * de
assert abs(landauer / modes_warm - 1) < 1e-3
assert abs(modes_cold - modes) < 0.2

# Other neglected effects
wall_height = 1.0
margin = 5.0
wall_step = 0.025
y_wall = np.arange(1, int(round((width + 2 * margin) / wall_step))) * wall_step
outside = np.abs(y_wall - margin - width / 2) > width / 2
soft_count = occupied_count(fd_levels(wall_height * outside, wall_step, 40))
leak_length = np.sqrt(kinetic / wall_height)
y_fd = np.arange(1, points + 1) * step
bow_counts = {}
for bow_mev in (10, 20, 40):
    bowl = bow_mev * 1e-3 * (2 * y_fd / width - 1)**2
    bow_counts[bow_mev] = occupied_count(fd_levels(bowl, step, 40))
field = density * 1e18 * const.e / (2 * permittivity * const.epsilon_0)  # V/m
z_step = 0.01
z = np.arange(1, 4000) * z_step
vertical = fd_levels(field * 1e-9 * z, z_step, 2)
vertical_gap = vertical[1] - vertical[0]
assert vertical_gap > fermi_energy
free_path = const.hbar * k_fermi * 1e9 * mobility_cm2 * 1e-4 / const.e * 1e9
width_low = np.sqrt(2 * mode_sum(18) / density)
width_high = np.sqrt(2 * mode_sum(19) / density)

print(f"channel width: {width:.0f} nm")
print(f"average density in channel: {density_cm2:.2e} cm^-2")
print(f"electrons per length: {line_density:.3f} nm^-1")
print(f"effective mass (rough GaN): {mass_ratio:.2f} m_e")
print(f"wide-sheet k_F: {k_sheet:.4f} nm^-1")
print(f"wide-sheet x = k_F W/pi: {x_sheet:.3f}")
print(f"modes at wide-sheet Fermi energy: {sheet_modes}")
print(f"average channel density in that case: {contained_at_sheet_level:.3e} cm^-2")
print(f"required sum S = n W^2/2: {density * width**2 / 2:.2f}")
print(f"S(18): {mode_sum(18):.2f}")
print(f"S(19): {mode_sum(19):.2f}")
print(f"density that opens mode 18: {n_open_18:.3e} cm^-2")
print(f"density that opens mode 19: {n_open_19:.3e} cm^-2")
print(f"channel k_F from exact sum: {k_fermi:.4f} nm^-1")
print(f"channel x from exact sum: {x_channel:.3f}")
print(f"channel x from smooth formula: {x_smooth:.3f}")
print(f"occupied modes, formula: {modes}")
print(f"occupied modes, state-by-state filling: {direct_modes}")
print(f"mean density in central half: {central * 1e14:.3e} cm^-2")
print(f"k_F^2/(2 pi) in channel: {bulk_at_fermi * 1e14:.3e} cm^-2")
print(f"missing layer per wall, from profile: {missing_layer:.2f} nm")
print(f"1/k_F: {1 / k_fermi:.2f} nm")
print(f"lowest transverse level: {exact_levels[0] * 1e3:.4f} meV")
print(f"level of mode 18: {exact_levels[17] * 1e3:.2f} meV")
print(f"level of mode 19: {exact_levels[18] * 1e3:.2f} meV")
print(f"Fermi energy in channel: {fermi_energy * 1e3:.2f} meV")
print(f"Fermi energy above mode 18: {(fermi_energy - exact_levels[17]) * 1e3:.2f} meV")
print(f"conductance quantum 2e^2/h: {quantum * 1e6:.3f} uS")
print(f"ballistic conductance at T = 0: {conductance * 1e3:.4f} mS")
print(f"ballistic resistance at T = 0: {1 / conductance:.1f} ohm")
print(f"width range for 18 modes at fixed n: {width_low:.2f} to {width_high:.2f} nm")
print(f"thermal energy at {temperature:.0f} K: {k_boltzmann * temperature * 1e3:.3f} meV")
print(f"G/(2e^2/h) at {temperature:.0f} K: {modes_cold:.3f}")
print(f"thermal energy at 300 K: {kt_warm * 1e3:.2f} meV")
print(f"G/(2e^2/h) at 300 K: {modes_warm:.3f}")
print(f"leakage length into {wall_height:.0f} eV wall: {leak_length:.2f} nm")
print(f"modes with {wall_height:.0f} eV walls: {soft_count}")
for bow_mev, count in bow_counts.items():
    print(f"modes with bottom bowed up {bow_mev} meV at walls: {count}")
print(f"relative permittivity (rough GaN): {permittivity:.0f}")
print(f"mean vertical field: {field * 1e-8:.3f} MV/cm")
print(f"gap to second vertical subband (constant-field triangular well): {vertical_gap * 1e3:.1f} meV")
print(f"mobility (rough, cryogenic): {mobility_cm2:.0f} cm^2/Vs")
print(f"mean free path: {free_path:.0f} nm")
print(f"channel length: {channel_length:.0f} nm")
print("no test failed")
```

It prints:

```
channel width: 100 nm
average density in channel: 5.00e+12 cm^-2
electrons per length: 5.000 nm^-1
effective mass (rough GaN): 0.20 m_e
wide-sheet k_F: 0.5605 nm^-1
wide-sheet x = k_F W/pi: 17.841
modes at wide-sheet Fermi energy: 17
average channel density in that case: 4.810e+12 cm^-2
required sum S = n W^2/2: 250.00
S(18): 244.22
S(19): 272.75
density that opens mode 18: 4.884e+12 cm^-2
density that opens mode 19: 5.455e+12 cm^-2
channel k_F from exact sum: 0.5702 nm^-1
channel x from exact sum: 18.149
channel x from smooth formula: 18.162
occupied modes, formula: 18
occupied modes, state-by-state filling: 18
mean density in central half: 5.183e+12 cm^-2
k_F^2/(2 pi) in channel: 5.174e+12 cm^-2
missing layer per wall, from profile: 1.76 nm
1/k_F: 1.75 nm
lowest transverse level: 0.1880 meV
level of mode 18: 60.92 meV
level of mode 19: 67.87 meV
Fermi energy in channel: 61.93 meV
Fermi energy above mode 18: 1.01 meV
conductance quantum 2e^2/h: 77.481 uS
ballistic conductance at T = 0: 1.3947 mS
ballistic resistance at T = 0: 717.0 ohm
width range for 18 modes at fixed n: 98.84 to 104.45 nm
thermal energy at 4 K: 0.345 meV
G/(2e^2/h) at 4 K: 17.954
thermal energy at 300 K: 25.85 meV
G/(2e^2/h) at 300 K: 16.021
leakage length into 1 eV wall: 0.44 nm
modes with 1 eV walls: 18
modes with bottom bowed up 10 meV at walls: 18
modes with bottom bowed up 20 meV at walls: 18
modes with bottom bowed up 40 meV at walls: 18
relative permittivity (rough GaN): 9
mean vertical field: 0.503 MV/cm
gap to second vertical subband (constant-field triangular well): 137.1 meV
mobility (rough, cryogenic): 10000 cm^2/Vs
mean free path: 375 nm
channel length: 50 nm
no test failed
```
